# Does a three-ligand precursor need its full rotational circle?

**The argument under review**

The manuscript considers a precursor molecule bound upright to a flat surface during atomic layer deposition. Seen from above, its three ligands are hard disks of radius $r$, each touching the other two. The authors reason in three steps.

(a) When the molecule turns about its centre, it sweeps a circle 55 percent larger in area than its three ligands together.

(b) A molecule that can turn must keep this circle free of neighbours, so a saturated layer is a close packing of such circles.

(c) A layer found to be no denser than this packing therefore supports the picture.

Step (a) is correct. Steps (b) and (c) do not follow, for different reasons. I use the authors' disk model throughout. "Area per molecule" means surface area divided by number of molecules, gaps included; "summed ligand area" means $3\pi r^2$, without gaps.

**Step (a): the swept circle**

The ligand centres form an equilateral triangle of side $2r$. Let $\rho$ be the distance from the triangle's centre to a corner. The line from the centre to a corner makes 30 degrees with a side, and its projection on that side is half the side, so $\rho\cos 30^\circ=r$ and

$$\rho=\frac{2r}{\sqrt3}.$$

The outermost point of a ligand lies a further $r$ out. The swept radius is

$$R=\rho+r=r\left(1+\frac{2}{\sqrt3}\right).$$

No other axis does better. Let the ligand centres be $\mathbf c_i$, measured from the triangle's centre, so that $\sum_i\mathbf c_i=0$. For an axis displaced by $\mathbf u$,

$$\frac13\sum_i|\mathbf c_i-\mathbf u|^2=\rho^2+u^2,$$

because the cross term vanishes. At least one ligand centre is then farther than $\rho$ from the axis. The area ratio is

$$\frac{\pi R^2}{3\pi r^2}=\frac13\left(1+\frac{4}{\sqrt3}+\frac43\right)=\frac{7+4\sqrt3}{9}=1.548.$$

This compares two areas belonging to one molecule. It does not yet say how closely two molecules can approach.

**Step (b): what a rigid layer needs**

The question is how small the area per molecule can be if molecules need only avoid overlap. A lower bound comes from forgetting which ligands belong together and packing equal disks.

Take a large layer of disks of radius $r$ and add disks wherever one fits; this can only lower the area per disk. Join the centres into triangles whose circumscribed circles contain no other centre (the Delaunay triangulation). Each circumscribed radius $q$ is below $2r$, since otherwise another disk would fit at that circle's centre. All sides are at least $2r$. If $\alpha$ is the smallest angle of a triangle, the side opposite it is $2q\sin\alpha\ge2r$, so $\sin\alpha\ge r/q>1/2$ and $\alpha>30^\circ$. The largest angle is therefore below $120^\circ$. It is also at least $60^\circ$, so its sine is at least $\sqrt3/2$. Each triangle has area at least

$$\frac12(2r)(2r)\frac{\sqrt3}{2}=\sqrt3\,r^2.$$

The angles around each centre add to $2\pi$ and those in each triangle to $\pi$, so there are two triangles per disk, apart from edge effects. Each disk needs at least $2\sqrt3\,r^2$, and each three-ligand molecule at least $6\sqrt3\,r^2$.

This bound can be reached. Place disks on the triangular lattice $i\mathbf a_1+j\mathbf a_2$, with

$$\mathbf a_1=(2r,0),\qquad \mathbf a_2=(r,\sqrt3\,r),$$

and sort the sites by the remainder of $i-j$ on division by 3. A molecule occupying $0,\mathbf a_1,\mathbf a_2$ has one ligand in each of the classes 0, 1 and 2. Repeat it by the translations

$$\mathbf t_1=\mathbf a_1+\mathbf a_2=(3r,\sqrt3\,r),\qquad \mathbf t_2=2\mathbf a_1-\mathbf a_2=(3r,-\sqrt3\,r).$$

To reach a site $(i,j)$ as $m\mathbf t_1+n\mathbf t_2$ we need $i=m+2n$ and $j=m-n$, hence $n=(i-j)/3$ and $m=j+n$. These are integers precisely for class 0. The translations thus reach every class 0 site once; shifting by $\mathbf a_1$ and $\mathbf a_2$ gives the other two classes. Every site is used once, and

$$A_{\rm rigid}=|t_{1x}t_{2y}-t_{1y}t_{2x}|=6\sqrt3\,r^2=10.39\,r^2.$$

The swept circle alone has area $\pi R^2=14.59\,r^2$. In the densest layer the circles overlap heavily while the molecules do not: one molecule's ligands occupy parts of its neighbour's circle that the neighbour leaves empty.

**What is given up: rotation**

The authors may object that such molecules cannot turn. That is true, and it can be shown directly. In the layer above, the ligands of a molecule point along 90, 210 and 330 degrees. The neighbour along 270 degrees is at distance $|\mathbf t_1-\mathbf t_2|=2\sqrt3\,r$, and one of its ligands points back at our molecule. That ligand's centre is at distance

$$2\sqrt3\,r-\rho=\frac{6r-2r}{\sqrt3}=2\rho$$

from our molecule's centre. If one of our ligands points at an angle $\delta$ from the 270 degree direction, the law of cosines gives the squared distance between the two ligand centres as

$$\rho^2+4\rho^2-4\rho^2\cos\delta=\frac{4r^2}{3}(5-4\cos\delta).$$

This is less than $4r^2$, which means overlap, when $\cos\delta>1/2$, that is for $|\delta|<60^\circ$. After any turn that is not a multiple of 120 degrees, one ligand lies strictly between 210 and 330 degrees and overlaps the neighbour. A single molecule is locked.

Being able to turn in the vapour, or when isolated on the surface, does not reserve space in a full layer. A neighbour that arrives restricts the turning. Step (b) silently adds the demand that rotation must survive saturation.

**When the circle is the right measure**

Suppose that demand is made: centres are fixed, and each molecule must be able to take any orientation regardless of the others. Two molecules may then point ligands straight at each other. With centre distance $d$, the facing ligand centres are $d-2\rho$ apart, so

$$d-2\rho\ge2r\quad\Longrightarrow\quad d\ge2(\rho+r)=2R.$$

This is also sufficient, since the swept circles are then disjoint. The disk bound, applied to radius $R$, gives

$$A_{\rm free}=2\sqrt3\,R^2=16.08\,r^2,\qquad \frac{A_{\rm free}}{A_{\rm rigid}}=\frac{R^2}{3r^2}=1.548.$$

The 55 percent reappears because both layers are close packings of equal disks and have the same fraction of gaps. It is the price of independent rotation, not of adsorption.

Rotation in unison is cheaper. If all molecules keep a common orientation, the vector between ligand centres of two molecules is $\mathbf D+\mathbf v$. Here $\mathbf D$ joins the molecular centres, and $\mathbf v$ is zero or one of six vectors of length $2r$ that turn with the molecules. At some moment a $\mathbf v$ points opposite to $\mathbf D$, and the distance is $|D-2r|$. Avoiding overlap then requires $D\ge4r$. Conversely, $D\ge4r$ guarantees $|\mathbf D+\mathbf v|\ge2r$ at all times. The centres pack like disks of radius $2r$:

$$A_{\rm unison}=2\sqrt3\,(2r)^2=8\sqrt3\,r^2=\frac43A_{\rm rigid}.$$

Even complete rotation of every molecule therefore does not by itself require the full circle; independence does.

**Numbers for an amido precursor**

Take $r=0.25$ nm, a rough size for a dimethylamido ligand. The square is $r^2=0.0625$ nm², and the three ordered layers are:

| Layer | Area per molecule (nm²) | Density (nm⁻²) |
|---|---|---|
| Rigid | $10.392\times0.0625=0.650$ | 1.54 |
| Turning in unison | $13.856\times0.0625=0.866$ | 1.15 |
| Turning independently | $16.083\times0.0625=1.005$ | 0.995 |

The summed ligand area is 0.589 nm² and the swept circle 0.912 nm². Using the circle packing as a steric ceiling underestimates the rigid limit by 35 percent of that limit.

**Step (c): a low density does not identify the circle**

Ordered packing is itself a strong assumption. If molecules land at random, bind irreversibly and never move, they leave gaps too small for another molecule. I simulated this in a periodic square of side 25 nm, with 600 000 landing attempts in each of three runs. Position and orientation were drawn at random, and a molecule stayed if it overlapped nothing.

As a test of the procedure, full circles of radius $R$ reached a coverage of 0.544, against the known jamming value of about 0.547 for random disks. Runs of this size scatter by a few thousandths, and these three lie somewhat high: the typical coverage after this many attempts is nearer 0.539. The rigid three-ligand molecules reached a ligand coverage of 0.500, or

$$\frac{0.500}{0.589\ \text{nm}^2}=0.849\ \text{nm}^{-2},$$

with a standard deviation of 0.015 nm⁻² between runs. A finite number of attempts stops short of jamming, and the oriented molecules stop further short than the circles. Continued until no molecule fits, the ligand coverage rises to about 0.525, or 0.89 nm⁻², while circles typically gain only about 0.01 nm⁻² and end on average at $0.547/0.912=0.600$ nm⁻².

This density is 55 percent of the rigid limit after these attempts and about 58 percent at jamming; the resemblance to the 55 percent excess is accidental. More to the point, even at jamming it lies below the 0.995 nm⁻² of ordered circles, although no molecule in the simulation reserved a circle. A density below the authors' ceiling is thus what rigid shapes produce under random adsorption, and step (c) fails.

The fair comparison holds the adsorption rule fixed. Random circles reach 0.596 nm⁻², so random rigid molecules are denser by a factor of 1.42 after these attempts, and by about 1.48 at jamming (0.89 against 0.600 nm⁻²). The shape still matters, but a single measured density cannot separate the effect of shape from that of disorder.

**Thermal motion**

The locked layer is an ideal limit, and a little room restores small oscillations. Expand the lattice to centre distance $d$ and turn one molecule by $\epsilon$, its neighbours keeping their orientation. The facing ligand of the neighbour is now at distance $x=d-\rho$, and contact occurs when

$$x^2-2\rho x\cos(60^\circ-\epsilon)+\rho^2=4r^2.$$

For $\epsilon=2.5^\circ$ the positive root gives an area increase of 3.4 percent, and a scan over all six neighbours gives the same figure. This is far less than 55 percent.

Confinement also costs entropy. The ligands are identical, so distinct orientations span 120 degrees. Restricting a classical, otherwise free orientation to a window of 5 degrees at 523 K costs

$$kT\ln\frac{120}{5}=0.0451\ \text{eV}\times3.18=0.143\ \text{eV}$$

per molecule. Whether this matters depends on what binding gains. Let $g$ be the free energy released when a molecule joins a layer in which it turns freely. At equilibrium on a fixed area, the slightly expanded rigid layer, with density $1.540/1.034=1.489$ nm⁻², wins over the independently turning one if

$$1.489\,(g-0.143\ \text{eV})>0.995\,g,$$

that is, if $g$ exceeds about 0.43 eV. This figure belongs to the chosen 5 degree window. The same estimate for wider windows gives a lower threshold, down to about 0.27 eV near a window of 40 degrees, so an oscillating layer still wins well below 0.43 eV. The estimate treats each oscillating molecule as moving among fixed neighbours. If all oscillate independently, the 5 degree window costs 4.9 percent in area instead of 3.4, and the lowest threshold is about 0.31 eV. A fixed window discards orientations that are in fact allowed, so this is an upper bound: counting every non-overlapping set of orientations on a lattice compressed to about $4.25\,r$, the cost is below 0.01 eV and the threshold about 0.21 eV. Translational entropy is left out. Below the lowest of these thresholds the rotating layer is preferred among the layers compared, which does not show that the equilibrium layer is a packing of the authors' circles: a full turn among fixed, equally oriented neighbours, on a lattice turned by 30 degrees, needs a centre distance of only $4.10\,r$ against $2R=4.31\,r$. For irreversible binding, the history of arrivals decides instead.

**The real surface**

The parameters suit a metal centre that has kept three dimethylamido ligands after reacting with one hydroxyl group of SiO2 near 250 °C. They are rough: standard bond lengths and van der Waals radii for titanium or hafnium give a ligand footprint radius of 0.22 to 0.26 nm, but ligand centres 0.43 to 0.48 nm apart and a swept radius near 0.49 to 0.50 nm, closer to the interlocked case below than to touching disks. Real layers break the model in several ways.

Anchors are discrete. With 3 hydroxyl groups per nm², a rough value, placed at random and each able to hold a molecule's centre, the simulated density is 0.659 nm⁻² instead of 0.849 nm⁻². These runs used 200 000 attempts, about 107 per anchor, which already saturates them: continuing to jamming adds only about 0.002 nm⁻². The drop is due to the anchors, and measured from the jammed value of 0.89 nm⁻² without anchors it is about 0.23 nm⁻². Its size depends on how the anchors are placed: keeping them at least 0.3 to 0.4 nm apart raises the density to about 0.70 to 0.72 nm⁻², and 4.6 anchors per nm² give about 0.71 to 0.75 nm⁻².

Ligands are not hard disks and can interlock within a molecule. Let their centres be $s=0.450$ nm apart, 10 percent closer than touching, with $r$ held fixed. In the same arrangement, a neighbour's ligand rests against two of ours. The distance between neighbouring molecular centres is

$$d=\frac{\sqrt3}{2}s+\sqrt{4r^2-\frac{s^2}{4}}=0.3897+0.4465=0.8362\ \text{nm}.$$

The area $\tfrac{\sqrt3}{2}d^2=0.606$ nm² agrees with the smallest found in a search over lattices of equally oriented molecules; other arrangements might be denser. Independent rotation needs $2\sqrt3(r+s/\sqrt3)^2=0.900$ nm², still 49 percent more. As $s\to0$ the molecule becomes a single disk, both areas tend to $2\sqrt3\,r^2$, and the distinction disappears.

Finally, a precursor may react with two hydroxyl groups and keep two ligands. Pairs of touching disks also fill the triangular lattice, so the rigid area falls to two thirds, 0.433 nm², and the steric limit rises to 2.3 nm⁻². Reaching it would take 4.6 hydroxyl groups per nm²; with the 3 assumed above, doubly bound molecules cannot exceed 1.5 nm⁻², and the anchors, not the ligands, set the ceiling. On fully hydroxylated silica, with about 4.6 groups per nm², the two ceilings coincide. All these limits bind only a layer that keeps the stated number of ligands of the stated size: a growth of 0.09 nm of HfO2 per cycle, a typical reported magnitude for amido precursors in steady growth, is about 2.6 metal atoms per nm², above both 1.54 and 2.3 nm⁻².

**Requested revision**

The authors should present the circle packing as the limit for independent rotation at fixed centres, and use $6\sqrt3\,r^2$ as the steric minimum for touching ligands. To infer rotation from a saturation density, they would need separate evidence on the order of the layer, the anchor density and the number of ligands retained. The numerical output below lists the main computed values.

## Numbers as computed

```
Ligand disk radius r: 0.25 nm
Swept radius R: 2.1547 r = 0.5387 nm
Summed ligand area: 0.5890 nm^2
Swept circle area: 0.9116 nm^2
Circle area / summed ligand area: 1.5476
Rigid layer, area per molecule: 10.3923 r^2 = 0.6495 nm^2
Rigid layer, disk coverage by point counting: 0.9067
Turned orientations that fit in rigid layer: 0 of 119
Closest contact of two centres, scan: 3.06 r
Spacing for independent rotation: 4.3094 r
Spacing for unison rotation: 4.0000 r
Independent rotation, area: 16.0829 r^2 = 1.0052 nm^2
Unison rotation, area: 13.8564 r^2 = 0.8660 nm^2
Independent / rigid area: 1.5476
Unison / rigid area: 1.3333
Density, rigid layer: 1.540 nm^-2
Density, unison rotation: 1.155 nm^-2
Density, independent rotation: 0.995 nm^-2
Disk coverage, independent rotation: 0.5860
Random adsorption box side: 25.0 nm
Landing attempts per run: 600000, runs: 3
Random circles, coverage by circles: 0.544
Random trimers, coverage by ligand disks: 0.500
Random circles, density: 0.596 nm^-2
Random trimers, density: 0.849 nm^-2
Random trimers, spread between runs: 0.015 nm^-2
Random trimers / random circles, density: 1.42
Random trimers / rigid layer, density: 0.55
Anchor site density (rough input): 3.0 nm^-2
Random trimers on random sites, density: 0.659 nm^-2
Ligand spacing in overlap case: 0.450 nm
Overlap case, rigid area found: 0.6056 nm^2
Overlap case, independent rotation area: 0.9003 nm^2
Overlap case, independent / rigid area: 1.487
Libration half-window: 2.5 degrees
Extra area for this libration: 3.4 percent
Temperature: 523 K, kT: 0.0451 eV
Free-energy cost of orientation window: 0.143 eV
```
